# Mean coordination and nominal constraint count of amorphous hafnia: verification in Python

```python
# Result under test: amorphous HfO2 with mean coordinations Hf 7 and O 3.5 has
# mean coordination r = 14/3 and n = 5 r/2 - 3 = 26/3 nominal constraints/atom.
# A bond is one length constraint; an atom with k >= 2 bonds in general
# directions has 2k - 3 independent angles. "Nominal" keeps dependent ones.
# Independent road: numerical ranks of constraint derivatives on a network.
from itertools import combinations
import numpy as np
from scipy.optimize import linprog
from scipy.sparse import lil_matrix

rng = np.random.default_rng(12)


def numerical_rank(matrix):
    s = np.linalg.svd(matrix, compute_uv=False)
    return int(np.sum(s > 1e-9 * s[0]))


def angle_gradients(vectors):
    """Derivatives of all bond-angle cosines with respect to the neighbours."""
    lengths = np.linalg.norm(vectors, axis=1)
    e = vectors / lengths[:, None]
    rows = []
    for j, k in combinations(range(len(vectors)), 2):
        g = np.zeros((len(vectors), 3))
        c = e[j] @ e[k]
        g[j] = (e[k] - c * e[j]) / lengths[j]
        g[k] = (e[j] - c * e[k]) / lengths[k]
        rows.append(g)
    return rows


def independent_angles(vectors):
    rows = angle_gradients(vectors)
    if not rows:
        return 0
    return numerical_rank(np.array(rows).reshape(len(rows), -1))


# Check the analytic angle derivative against finite differences.
v = rng.normal(size=(2, 3))


def cosine(w):
    return w[0] @ w[1] / np.linalg.norm(w[0]) / np.linalg.norm(w[1])


numeric = np.zeros((2, 3))
for a in range(2):
    for b in range(3):
        step = np.zeros((2, 3))
        step[a, b] = 1e-5
        numeric[a, b] = (cosine(v + step) - cosine(v - step)) / 2e-5
assert np.allclose(numeric, angle_gradients(v)[0], atol=1e-6)

# Independent angles at one atom, for 0 to 8 bonds in random directions.
bends = np.array([independent_angles(rng.normal(size=(k, 3)))
                  for k in range(9)])
for k in range(2, 9):
    assert bends[k] == 2 * k - 3
assert bends[1] == 0 and bends[1] != 2 * 1 - 3

# Derived formulas for the stated coordinations.
coord_hf, coord_o = 7.0, 3.5
x_hf, x_o = 1 / 3, 2 / 3
mean_coord = x_hf * coord_hf + x_o * coord_o
stretch = mean_coord / 2
bend_hf = x_hf * (2 * coord_hf - 3)
bend_o = x_o * (2 * coord_o - 3)
nominal = 2.5 * mean_coord - 3
assert abs(stretch + bend_hf + bend_o - nominal) < 1e-12

# Periodic test network: mixed coordinations with the required means.
n_hf, n_o = 32, 64
n_atoms = n_hf + n_o
degrees = np.array([6] * 8 + [7] * 16 + [8] * 8 + [3] * 32 + [4] * 32)
atom_density = 80.0                     # atoms per nm^3, round value
box = (n_atoms / atom_density) ** (1 / 3)
points = []
while len(points) < n_atoms:
    trial = rng.random(3) * box
    if points:
        delta = np.array(points) - trial
        delta -= box * np.round(delta / box)
        if np.min(np.linalg.norm(delta, axis=1)) < 0.16:
            continue
    points.append(trial)
points = rng.permutation(np.array(points))


def separation(i, j):
    delta = points[j] - points[i]
    return delta - box * np.round(delta / box)


# Choose the bonds of least total length that satisfy the coordinations.
pairs = [(i, j) for i in range(n_hf) for j in range(n_hf, n_atoms)]
cost = [np.linalg.norm(separation(i, j)) for i, j in pairs]
incidence = lil_matrix((n_atoms, len(pairs)))
for column, (i, j) in enumerate(pairs):
    incidence[i, column] = 1
    incidence[j, column] = 1
solution = linprog(cost, A_eq=incidence.tocsr(), b_eq=degrees,
                   bounds=(0, 1), method="highs-ds")
assert solution.status == 0
bonds = [p for p, x in zip(pairs, solution.x) if x > 0.5]
neighbours = [[] for _ in range(n_atoms)]
for i, j in bonds:
    neighbours[i].append(j)
    neighbours[j].append(i)
assert all(len(neighbours[i]) == degrees[i] for i in range(n_atoms))

# Count the constraints explicitly and assemble their derivative matrix.
stretch_rows, hf_rows, o_rows = [], [], []
for i, j in bonds:
    row = np.zeros((n_atoms, 3))
    d = separation(i, j)
    row[j] = d / np.linalg.norm(d)
    row[i] = -row[j]
    stretch_rows.append(row.ravel())
local_angles = np.zeros(n_atoms, dtype=int)
for i in range(n_atoms):
    vectors = np.array([separation(i, j) for j in neighbours[i]])
    local_angles[i] = independent_angles(vectors)
    for g in angle_gradients(vectors):
        row = np.zeros((n_atoms, 3))
        row[neighbours[i]] = g
        row[i] = -g.sum(axis=0)
        (hf_rows if i < n_hf else o_rows).append(row.ravel())

net_coord = 2 * len(bonds) / n_atoms
total_count = len(bonds) + int(local_angles.sum())
net_nominal = total_count / n_atoms
assert abs(net_coord - mean_coord) < 1e-12
assert abs(net_nominal - nominal) < 1e-12
assert abs(local_angles[:n_hf].sum() / n_atoms - bend_hf) < 1e-12
assert abs(local_angles[n_hf:].sum() / n_atoms - bend_o) < 1e-12

rank_stretch = numerical_rank(np.array(stretch_rows))
rank_o = numerical_rank(np.array(stretch_rows + o_rows))
rank_hf = numerical_rank(np.array(stretch_rows + hf_rows))
rank_all = numerical_rank(np.array(stretch_rows + hf_rows + o_rows))
dof = 3 * n_atoms
# Only three uniform translations stay free when bends act.
assert rank_all == rank_o == rank_hf == dof - 3
# Without bends, the free motions follow the stretching count.
floppy = dof - rank_stretch
assert abs(floppy / n_atoms - (3 - stretch)) < 1e-12

# Threshold from ranks: mix twofold and fourfold atoms until the count is 3.
count_two, count_four = 1 + bends[2], 2 + bends[4]
x_four = (3 - count_two) / (count_four - count_two)
threshold = 2 + 2 * x_four
assert abs(2.5 * threshold - 3 - 3) < 1e-12

# Lower coordination, counted from local ranks.
low_coord = x_hf * 6 + x_o * 3
low_count = x_hf * (3 + bends[6]) + x_o * (1.5 + bends[3])
assert abs(low_count - (2.5 * low_coord - 3)) < 1e-12

# Bare film faces: sample depth and isotropic bond directions.
thickness, bond_length = 2.0, 0.21      # nm, rough gate-film values
samples = 400000
film_coord = film_count = 0.0
for k, fraction in ((7, x_hf), (3, x_o / 2), (4, x_o / 2)):
    depth = rng.random((samples, 1)) * thickness
    end = depth + bond_length * rng.uniform(-1, 1, (samples, k))
    kept = ((end > 0) & (end < thickness)).sum(axis=1)
    film_coord += fraction * kept.mean()
    film_count += fraction * (kept / 2 + bends[kept]).mean()
lost_fraction = bond_length / (2 * thickness)
linear_coord = mean_coord * (1 - lost_fraction)
linear_count = 2.5 * linear_coord - 3
# Sampling noise is a few thousandths.
assert abs(film_coord - linear_coord) < 0.01
# Atoms with fewer than two bonds make the true count slightly higher.
assert 0 < film_count - linear_count < 0.1

print("BULK COUNT (per atom unless stated)")
print(f"Hf coordination: {coord_hf:.1f} bonds")
print(f"O coordination: {coord_o:.1f} bonds")
print(f"Hf atom fraction: {x_hf:.4f}")
print(f"O atom fraction: {x_o:.4f}")
print(f"mean coordination: {mean_coord:.2f} bonds")
print(f"stretching constraints: {stretch:.2f}")
print(f"Hf bending constraints, averaged over all atoms: {bend_hf:.2f}")
print(f"O bending constraints, averaged over all atoms: {bend_o:.2f}")
print(f"nominal constraints: {nominal:.2f}")
print(f"nominal excess over 3: {nominal - 3:.2f}")
print(f"threshold mean coordination: {threshold:.2f} bonds")
print("INDEPENDENT ANGLES AT ONE ATOM (from rank)")
for k in range(1, 9):
    print(f"{k} bonds: {bends[k]} angles")
print("TEST NETWORK")
print(f"atoms: {n_atoms} (Hf {n_hf}, O {n_o})")
print(f"bonds: {len(bonds)}")
print(f"mean bond length, unrelaxed: "
      f"{np.dot(cost, solution.x) / len(bonds):.3f} nm")
print(f"sum of local independent angles: {local_angles.sum()}")
print(f"nominal constraints, total: {total_count}")
print(f"nominal constraints per atom: {net_nominal:.2f}")
print(f"degrees of freedom: {dof}")
print(f"independent constraints, all bends: {rank_all}")
print(f"independent constraints, O bends only: {rank_o}")
print(f"independent constraints, Hf bends only: {rank_hf}")
print(f"independent constraints, no bends: {rank_stretch}")
print(f"redundant constraints, all bends: {total_count - rank_all}")
print(f"free motions, no bends (3 translations included): {floppy}")
print("NEGLECTED EFFECTS (constraints per atom)")
print(f"O bends only: {stretch + bend_o:.2f}")
print(f"Hf bends only: {stretch + bend_hf:.2f}")
print(f"no bends: {stretch:.2f}")
print(f"Hf 6 and O 3, mean coordination: {low_coord:.2f} bonds")
print(f"Hf 6 and O 3, nominal constraints: {low_count:.2f}")
print(f"film thickness: {thickness:.1f} nm")
print(f"rough Hf-O bond length: {bond_length:.2f} nm")
print(f"bond ends lost at two bare faces: {100 * lost_fraction:.2f} %")
print(f"bare film mean coordination, formula: {linear_coord:.2f} bonds")
print(f"bare film mean coordination, sampled: {film_coord:.2f} bonds")
print(f"bare film constraints, linear formula: {linear_count:.2f}")
print(f"bare film constraints, sampled: {film_count:.2f}")
print("PASS")
```

Printed output:

```
BULK COUNT (per atom unless stated)
Hf coordination: 7.0 bonds
O coordination: 3.5 bonds
Hf atom fraction: 0.3333
O atom fraction: 0.6667
mean coordination: 4.67 bonds
stretching constraints: 2.33
Hf bending constraints, averaged over all atoms: 3.67
O bending constraints, averaged over all atoms: 2.67
nominal constraints: 8.67
nominal excess over 3: 5.67
threshold mean coordination: 2.40 bonds
INDEPENDENT ANGLES AT ONE ATOM (from rank)
1 bonds: 0 angles
2 bonds: 1 angles
3 bonds: 3 angles
4 bonds: 5 angles
5 bonds: 7 angles
6 bonds: 9 angles
7 bonds: 11 angles
8 bonds: 13 angles
TEST NETWORK
atoms: 96 (Hf 32, O 64)
bonds: 224
mean bond length, unrelaxed: 0.281 nm
sum of local independent angles: 608
nominal constraints, total: 832
nominal constraints per atom: 8.67
degrees of freedom: 288
independent constraints, all bends: 285
independent constraints, O bends only: 285
independent constraints, Hf bends only: 285
independent constraints, no bends: 224
redundant constraints, all bends: 547
free motions, no bends (3 translations included): 64
NEGLECTED EFFECTS (constraints per atom)
O bends only: 5.00
Hf bends only: 6.00
no bends: 2.33
Hf 6 and O 3, mean coordination: 4.00 bonds
Hf 6 and O 3, nominal constraints: 7.00
film thickness: 2.0 nm
rough Hf-O bond length: 0.21 nm
bond ends lost at two bare faces: 5.25 %
bare film mean coordination, formula: 4.42 bonds
bare film mean coordination, sampled: 4.42 bonds
bare film constraints, linear formula: 8.05
bare film constraints, sampled: 8.08
PASS
```
